# Why spin-orbit hopping leaves the triplet of two dangling bonds unsplit: a program that tests the result

```python
# Result under test: two electrons on two single-orbital dangling bonds with
# time-reversal-symmetric spin-orbit hopping have an exactly threefold level
# at zero magnetic field, because a spin rotation on site 2 removes the spin
# dependence of the hopping.
# Symbols: hopping c1^dag T c2 + h.c., T = t0 + i tvec.sigma = tau*exp(i theta n.sigma);
# U on-site repulsion, V intersite repulsion, Ueff = U - V;
# J = (threefold level) - (ground level); S1, S2 = true spins of the sites.
import numpy as np
from scipy.linalg import expm
from scipy import constants as const

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
one2 = np.eye(2)


def kron_all(factors):
    out = np.eye(1)
    for f in factors:
        out = np.kron(out, f)
    return out


# Fermion operators for the modes 1up, 1down, 2up, 2down
lower = np.array([[0, 1], [0, 0]])
parity = np.diag([1, -1])
c = [kron_all([parity] * k + [lower] + [one2] * (3 - k)) for k in range(4)]
cd = [m.T for m in c]
num = [cd[k] @ c[k] for k in range(4)]
n1, n2 = num[0] + num[1], num[2] + num[3]


def bilinear(left, matrix, right):
    return sum(matrix[s, p] * cd[left + s] @ c[right + p]
               for s in range(2) for p in range(2))


S1 = [bilinear(0, m / 2, 0) for m in sigma]
S2 = [bilinear(2, m / 2, 2) for m in sigma]
S1S2 = sum(a @ b for a, b in zip(S1, S2))
two = np.where(np.isclose(np.diag(n1 + n2), 2))[0]
single = np.where(np.isclose(np.diag(n1)[two], 1))[0]


def sector(M):
    return M[np.ix_(two, two)]


def singly(M):
    return sector(M)[np.ix_(single, single)]


def hamiltonian(T, U1, U2, V, e1=0.0, e2=0.0, pair=0.0):
    hop = bilinear(0, T, 2)
    pair_hop = pair * cd[0] @ cd[1] @ c[3] @ c[2]
    return (hop + hop.conj().T + pair_hop + pair_hop.T + e1 * n1 + e2 * n2
            + U1 * num[0] @ num[1] + U2 * num[2] @ num[3] + V * n1 @ n2)


def levels(H):
    return np.linalg.eigvalsh(sector(H))


def triplet_spread(H):
    w = levels(H)
    return w[3] - w[1]


def gap(h, Ueff):
    return 0.5 * (np.sqrt(Ueff**2 + 16 * h**2) - Ueff)


def spin_orbit_hop(t0, tvec):
    return t0 * one2 + 1j * np.einsum('a,aij->ij', tvec, sigma)


def effective_spin_hamiltonian(H):
    # symmetric orthogonal projection of the four lowest states
    w, v = np.linalg.eigh(sector(H))
    u, _, vh = np.linalg.svd(v[single, :4])
    Q = u @ vh
    return Q @ np.diag(w[:4]) @ Q.conj().T


def exchange_tensor(Heff):
    return np.array([[4 * np.trace(Heff @ singly(S1[a] @ S2[b])).real
                      for b in range(3)] for a in range(3)])


# ---------- General tests with strong spin-orbit hopping ----------
t0, tvec = 0.05, np.array([0.02, -0.03, 0.015])
t_so = np.linalg.norm(tvec)
n = tvec / t_so
tau, theta = np.hypot(t0, t_so), np.arctan2(t_so, t0)
T = spin_orbit_hop(t0, tvec)
general = dict(U1=0.6, U2=0.5, V=0.2, e1=0.02, e2=-0.05, pair=0.01)
H = hamiltonian(T, **general)

# many-body time reversal allows T but forbids a real spin-dependent part
reverse = expm(-1j * np.pi * (S1[1] + S2[1]))
H_odd = hamiltonian(t0 * one2 + 0.02 * sigma[2], **general)
assert np.allclose(reverse @ H.conj() @ reverse.conj().T, H, atol=1e-12)
assert not np.allclose(reverse @ H_odd.conj() @ reverse.conj().T, H_odd, atol=1e-4)
# symmetrizing an arbitrary matrix under time reversal gives a multiple of a unitary
rng = np.random.default_rng(4)
T_any = 0.03 * (rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2)))
T_sym = (T_any + sigma[1] @ T_any.conj() @ sigma[1]) / 2
sv = np.linalg.svd(T_sym, compute_uv=False)
assert abs(sv[0] - sv[1]) < 1e-12

# rotation of site 2 alone turns H into the spin-independent model
G = theta * np.einsum('a,aij->ij', n, sigma)
rotate2 = expm(1j * bilinear(2, G, 2))
H_plain = hamiltonian(tau * one2, **general)
assert np.allclose(rotate2 @ H @ rotate2.conj().T, H_plain, atol=1e-12)
E_trip = general['e1'] + general['e2'] + general['V']
assert np.sum(np.abs(levels(H) - E_trip) < 1e-12) == 3
assert triplet_spread(hamiltonian(T * np.exp(0.4j), **general)) < 1e-12

# equal sites: arbitrary T splits the triplet through unequal singular values
Ueff = 1.0
s_big, s_small = np.linalg.svd(T_any, compute_uv=False)
w = levels(hamiltonian(T_any, Ueff, Ueff, 0))
assert abs(w[3] - w[1] - gap((s_big - s_small) / 2, Ueff)) < 1e-12
assert abs(w[3] - w[0] - gap((s_big + s_small) / 2, Ueff)) < 1e-12
assert w[3] - w[1] > 1e-6

# exchange tensor extracted from the full model
H = hamiltonian(T, Ueff, Ueff, 0)
w, v = np.linalg.eigh(sector(H))
J = w[1] - w[0]
assert abs(J - gap(tau, Ueff)) < 1e-12
Heff = effective_spin_hamiltonian(H)
cross = np.array([[0, n[2], -n[1]], [-n[2], 0, n[0]], [n[1], -n[0], 0]])
predicted = J * (np.cos(2 * theta) * np.eye(3) + np.sin(2 * theta) * cross
                 + (1 - np.cos(2 * theta)) * np.outer(n, n))
assert np.allclose(exchange_tensor(Heff), predicted, atol=1e-12)


def singlet_and_Tn(axis):
    # projectors on the ordinary singlet and on the triplet state with S.axis = 0
    P_S = np.eye(4) / 4 - singly(S1S2)
    Sn = singly(sum(axis[a] * (S1[a] + S2[a]) for a in range(3)))
    return P_S, (np.eye(4) - P_S) @ (np.eye(4) - Sn @ Sn)


def pull_and_coupling(Heff, E_triplet, axis):
    P_S, P_T = singlet_and_Tn(axis)
    pull = np.trace((Heff - E_triplet * np.eye(4)) @ P_T).real
    return pull, np.linalg.norm(P_S @ Heff @ P_T)


P_S, P_T = singlet_and_Tn(n)
ground = v[single, 0]
weight11 = np.vdot(ground, ground).real
singlet_weight = np.vdot(ground, P_S @ ground).real / weight11
assert abs(singlet_weight - np.cos(theta)**2) < 1e-10
pull, coupling = pull_and_coupling(Heff, w[3], n)
assert abs(pull + J * np.sin(theta)**2) < 1e-12
assert abs(coupling - J * np.sin(theta) * np.cos(theta)) < 1e-12


def truncated_spread(C, axis):
    # remove the symmetric anisotropy along axis, keep the other two terms
    iso = (np.trace(C) - axis @ C @ axis) / 2
    kept = iso * np.eye(3) + (C - C.T) / 2
    Hs = sum(kept[a, b] * singly(S1[a] @ S2[b]) for a in range(3) for b in range(3))
    e = np.linalg.eigvalsh(Hs)
    return e[3] - e[1]


assert abs(truncated_spread(exchange_tensor(Heff), n) - J * np.sin(theta)**2) < 1e-12

# magnetic field: anisotropic triplet splitting and singlet-triplet coupling
b = 1e-3 * J
for direction in ([1, 0, 0], [0.3, 0.8, -0.2], [0, 1, 2]):
    u = np.array(direction, float)
    u /= np.linalg.norm(u)
    cos_a = u @ n
    sin_a = np.sqrt(1 - cos_a**2)
    HZ = b * sum(u[a] * (S1[a] + S2[a]) for a in range(3))
    expected = 2 * b * np.sqrt(cos_a**2 + sin_a**2 * np.cos(theta)**2)
    assert abs(triplet_spread(H + HZ) / expected - 1) < 1e-4
    mix = np.linalg.norm(v[:, 1:4].conj().T @ sector(HZ) @ v[:, 0])
    assert abs(mix - b * sin_a * np.sin(theta) * np.sqrt(weight11)) < 1e-10

# interactions that refer to the unrotated spins do split the triplet
JF = 1e-3 * J
assert abs(triplet_spread(H - JF * S1S2) / (JF * np.sin(theta)**2) - 1) < 0.01


def assisted_hop(X):
    # extra hopping present only when site 1 is already occupied
    A = X * (num[1] @ cd[0] @ c[2] + num[0] @ cd[1] @ c[3])
    return A + A.conj().T


def assisted_formula(X, t0, t_so, Ueff):
    total = (t0 + X)**2 + t0**2 + 2 * t_so**2
    return 2 * X**2 * t_so**2 / (Ueff * total)


H_small = hamiltonian(spin_orbit_hop(0.01, [0, 0, 0.006]), 1, 1, 0)
ratio = triplet_spread(H_small + assisted_hop(0.001)) / assisted_formula(0.001, 0.01, 0.006, 1)
assert abs(ratio - 1) < 0.02

# ---------- Example: close pair of Pb-type bonds, rough values, energies in eV ----------
r_nm, U, eps_r = 0.77, 0.55, 7.8
t0, t_so, g = 0.010, 1.0e-4, 2.0
temperature, B = 300.0, 0.35
axis = np.array([0.0, 0.0, 1.0])          # spin-orbit axis, perpendicular to the pair
r = r_nm * 1e-9
V = const.e / (4 * np.pi * const.epsilon_0 * eps_r * r)
Ueff = U - V
tau, theta = np.hypot(t0, t_so), np.arctan2(t_so, t0)
T = spin_orbit_hop(t0, t_so * axis)
H = hamiltonian(T, U, U, V)
w = levels(H)
J = w[1] - w[0]
assert abs(J - gap(tau, Ueff)) < 1e-12
true_spread = triplet_spread(H)
assert true_spread < 1e-13
Heff = effective_spin_hamiltonian(H)
C = exchange_tensor(Heff)
iso, dm, sym = C[0, 0], C[0, 1], C[2, 2] - C[0, 0]
pull, coupling = pull_and_coupling(Heff, w[3], axis)
push = w[3] - (w[3] + pull)
P_S, P_T = singlet_and_Tn(axis)
# push found independently: raise of the upper root of the 2x2 singlet/T_n block
E_S = np.trace(Heff @ P_S).real - w[3]
upper_root = np.linalg.eigvalsh([[E_S, coupling], [coupling, pull]])[1]
push = upper_root - pull
assert abs(pull + push) < 1e-12
false_spread = truncated_spread(C, axis)
assert abs(false_spread / (J * np.sin(theta)**2) - 1) < 1e-5

real_part_spread = triplet_spread(hamiltonian(t0 * one2 + t_so * sigma[2], U, U, V))
assert abs(real_part_spread / (4 * t_so**2 / Ueff) - 1) < 1e-3

field_MV_cm = 0.1
detuning = field_MV_cm * 1e8 * r          # eV, since 1 MV/cm = 1e8 V/m
H_field = hamiltonian(T, U, U, V, detuning / 2, -detuning / 2)
wf = levels(H_field)
assert wf[3] - wf[1] < 1e-13

# Neglected effects
muB = const.physical_constants['Bohr magneton'][0]
kB = const.k / const.e
dip = const.mu_0 * (g * muB)**2 / (4 * np.pi * r**3) / const.e
H_dip = H + dip * (S1S2 - 3 * S1[0] @ S2[0])
wd = levels(H_dip)
dip_spread = wd[3] - wd[1]
assert abs(dip_spread / (1.5 * dip) - 1) < 2e-3
JF = 0.1 * J
direct_spread = triplet_spread(H - JF * S1S2)
X = 0.1 * t0
assisted_spread = triplet_spread(H + assisted_hop(X))
assert abs(assisted_spread / assisted_formula(X, t0, t_so, Ueff) - 1) < 0.02
delta_g = 0.006
orbital_scale = (delta_g / g)**2 * J
A_mT, abundance = 10.0, 0.047
A = g * muB * A_mT * 1e-3 / const.e
s = sigma / 2
H_nuc = sum(J * kron_all([s[a], s[a], one2]) + A * kron_all([s[a], one2, s[a]])
            for a in range(3))
e_nuc = np.linalg.eigvalsh(H_nuc)
hyper_spread = e_nuc[7] - e_nuc[2]
assert abs(hyper_spread / (0.75 * A) - 1) < 0.01
pair_with_29Si = 1 - (1 - abundance)**2
x = np.exp(-U / (2 * kB * temperature))
charged = x / (1 + x)
boltz = np.exp(-levels(H) / (kB * temperature))
triplet_population = boltz[1:4].sum() / boltz.sum()
zeeman = g * muB * B / const.e
MHz = const.e / const.h * 1e-6

print("INPUTS (rough typical or assumed values)")
print(f"separation r = {r_nm:.2f} nm")
print(f"on-site repulsion U = {U:.2f} eV")
print(f"mean relative permittivity = {eps_r:.1f}")
print(f"spin-independent hopping t0 = {t0*1e3:.1f} meV")
print(f"spin-orbit hopping |t| = {t_so*1e3:.2f} meV")
print(f"g factor = {g:.1f}")
print("RESULTS")
print(f"intersite repulsion V = {V:.4f} eV")
print(f"U - V = {Ueff:.4f} eV")
print(f"tau = {tau*1e3:.5f} meV")
print(f"theta = {theta:.6f} rad")
print(f"J = {J*1e3:.4f} meV")
print(f"isotropic exchange = {iso*1e3:.4f} meV")
print(f"antisymmetric exchange = {dm*1e6:.3f} ueV")
print(f"symmetric anisotropy = {sym*1e6:.4f} ueV")
print(f"virtual-hopping shift of T_n = {pull*1e6:.4f} ueV")
print(f"singlet-T_n coupling = {coupling*1e6:.3f} ueV")
print(f"push back by singlet = {push*1e6:.4f} ueV")
print(f"false splitting, anisotropy dropped = {false_spread*1e6:.4f} ueV")
print(f"  the same = {false_spread*MHz:.1f} MHz")
print(f"true splitting = {true_spread*1e6:.6f} ueV")
print(f"splitting if |t| were a real sigma_z part = {real_part_spread*1e6:.4f} ueV")
print("IN-PLANE ELECTRIC FIELD")
print(f"field = {field_MV_cm:.1f} MV/cm")
print(f"site detuning = {detuning*1e3:.2f} meV")
print(f"J in field = {(wf[1]-wf[0])*1e3:.4f} meV")
print(f"triplet splitting in field = {(wf[3]-wf[1])*1e6:.6f} ueV")
print("MAGNETIC FIELD perpendicular to n")
print(f"B = {B:.2f} T")
print(f"Zeeman energy g muB B = {zeeman*1e6:.2f} ueV")
print(f"g reduction 1 - cos(theta) = {1-np.cos(theta):.2e}")
print(f"singlet-triplet coupling = {zeeman*np.sin(theta)*1e6:.3f} ueV")
print("NEGLECTED EFFECTS")
print(f"dipolar splitting = {dip_spread*1e6:.4f} ueV")
print(f"  the same = {dip_spread*MHz:.1f} MHz")
print(f"dipolar / false splitting = {dip_spread/false_spread:.2f}")
print(f"assumed direct exchange J_F = {JF*1e3:.4f} meV")
print(f"direct-exchange splitting = {direct_spread*1e6:.4f} ueV")
print(f"assumed one-way assisted hopping = {X*1e3:.1f} meV")
print(f"assisted-hopping splitting = {assisted_spread*1e9:.3f} neV")
print(f"assumed g shift = {delta_g:.3f}")
print(f"J times squared relative g shift (no estimate of the excited-orbital splitting) = {orbital_scale*1e6:.4f} ueV")
print(f"assumed 29Si hyperfine constant = {A_mT:.0f} mT")
print(f"hyperfine spread, one 29Si = {hyper_spread*1e6:.3f} ueV")
print(f"assumed 29Si abundance = {abundance*100:.1f} %")
print(f"pairs with at least one 29Si = {pair_with_29Si*100:.1f} %")
print(f"temperature = {temperature:.0f} K")
print(f"kT = {kB*temperature*1e3:.2f} meV")
print(f"charged fraction, one bond, midway Fermi level = {charged:.1e}")
print(f"triplet population of neutral pair = {triplet_population:.3f}")
print("done: every assertion held")
```

Output:

```
INPUTS (rough typical or assumed values)
separation r = 0.77 nm
on-site repulsion U = 0.55 eV
mean relative permittivity = 7.8
spin-independent hopping t0 = 10.0 meV
spin-orbit hopping |t| = 0.10 meV
g factor = 2.0
RESULTS
intersite repulsion V = 0.2398 eV
U - V = 0.3102 eV
tau = 10.00050 meV
theta = 0.010000 rad
J = 1.2841 meV
isotropic exchange = 1.2839 meV
antisymmetric exchange = 25.680 ueV
symmetric anisotropy = 0.2568 ueV
virtual-hopping shift of T_n = -0.1284 ueV
singlet-T_n coupling = 12.840 ueV
push back by singlet = 0.1284 ueV
false splitting, anisotropy dropped = 0.1284 ueV
  the same = 31.0 MHz
true splitting = 0.000000 ueV
splitting if |t| were a real sigma_z part = 0.1289 ueV
IN-PLANE ELECTRIC FIELD
field = 0.1 MV/cm
site detuning = 7.70 meV
J in field = 1.2849 meV
triplet splitting in field = 0.000000 ueV
MAGNETIC FIELD perpendicular to n
B = 0.35 T
Zeeman energy g muB B = 40.52 ueV
g reduction 1 - cos(theta) = 5.00e-05
singlet-triplet coupling = 0.405 ueV
NEGLECTED EFFECTS
dipolar splitting = 0.7055 ueV
  the same = 170.6 MHz
dipolar / false splitting = 5.49
assumed direct exchange J_F = 0.1284 meV
direct-exchange splitting = 0.0143 ueV
assumed one-way assisted hopping = 1.0 meV
assisted-hopping splitting = 0.292 neV
assumed g shift = 0.006
J times squared relative g shift (no estimate of the excited-orbital splitting) = 0.0116 ueV
assumed 29Si hyperfine constant = 10 mT
hyperfine spread, one 29Si = 0.868 ueV
assumed 29Si abundance = 4.7 %
pairs with at least one 29Si = 9.2 %
temperature = 300 K
kT = 25.85 meV
charged fraction, one bond, midway Fermi level = 2.4e-05
triplet population of neutral pair = 0.741
done: every assertion held
```
